# Velocity Kick of a Fast Electron Crossing an Oscillating Gaussian Field: a numerical check

```python
# Result under test: an electron of speed v crossing the field
#   E(x,t) = E0 exp(-x^2/(2 d^2)) cos(omega t + phi)
# receives, to first order in E0, the velocity kick
#   dv = -sqrt(2 pi) (e E0 d/(m v)) exp(-omega^2 d^2/(2 v^2)) cos(phi).
# d: standard deviation of the field profile; omega: angular frequency;
# phi: field phase when the undisturbed electron passes x = 0.
# theta = omega d/v (transit parameter), eps = e E0 d/(m v^2) (field strength).
# Also tested: the phase-averaged velocity change and energy gain at order E0^2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar

e, m, c = const.e, const.m_e, const.c


def speed_of(energy_eV):
    return np.sqrt(2 * energy_eV * e / m)


def kick_formula(v, E0, d, omega, phi):
    theta = omega * d / v
    return (-np.sqrt(2 * np.pi) * e * E0 * d / (m * v)
            * np.exp(-theta**2 / 2) * np.cos(phi))


def kick_quadrature(v, E0, d, omega, phi):
    """Time integral of the acceleration along the straight path x = v t."""
    def acceleration(t):
        return (-e * E0 / m * np.exp(-(v * t)**2 / (2 * d**2))
                * np.cos(omega * t + phi))
    end = 12 * d / v
    return quad(acceleration, -end, end, limit=300)[0]


phases = 2 * np.pi * np.arange(16) / 16


def trajectory_kicks(eps, theta):
    """Full nonlinear motion for all phases; returns (v_out - v)/v.
    Time is in d/v; unknowns are the departures from the straight path."""
    n = len(phases)

    def rhs(s, y):
        shift, dv = y[:n], y[n:]
        force = -eps * np.exp(-(s + shift)**2 / 2) * np.cos(theta * s + phases)
        return np.concatenate([dv, force])
    sol = solve_ivp(rhs, (-11, 11), np.zeros(2 * n), method="DOP853",
                    rtol=1e-12, atol=1e-15, max_step=0.1)
    assert sol.success
    return sol.y[n:, -1]


def scaled_first_order(eps, theta):
    return -np.sqrt(2 * np.pi) * eps * np.exp(-theta**2 / 2) * np.cos(phases)


# Example inputs: rough typical values for a low-pressure argon reactor
energy = 10.0          # eV
d = 3e-3               # m
E0 = 200.0             # V/m
freq = 60e6            # Hz
pressure_mTorr = 3.0
gas_T = 300.0          # K
cross_section = 20e-20  # m^2, rough
electron_T = 3.0       # eV, rough
omega = 2 * np.pi * freq
v = speed_of(energy)
theta = omega * d / v
eps = e * E0 * d / (m * v**2)

# Test: kick from time quadrature against the closed formula
worst_quad = 0.0
for W in (1.0, 3.0, 10.0, 30.0):
    for f in (13.56e6, 27.12e6, 60e6):
        for phi in (0.0, 0.7, np.pi / 2, 2.5):
            u = speed_of(W)
            frozen = np.sqrt(2 * np.pi) * e * E0 * d / (m * u)
            diff = abs(kick_quadrature(u, E0, d, 2 * np.pi * f, phi)
                       - kick_formula(u, E0, d, 2 * np.pi * f, phi)) / frozen
            worst_quad = max(worst_quad, diff)
assert worst_quad < 1e-7

# Test: the velocity kick is largest at v = omega d
best = minimize_scalar(
    lambda r: -abs(kick_quadrature(r * omega * d, E0, d, omega, 0.0)),
    bounds=(0.3, 3.0), method="bounded")
assert abs(best.x - 1) < 1e-3
best_energy = 0.5 * m * (best.x * omega * d)**2 / e

# Test: error of the first-order kick is second order in the field
errors = [np.max(np.abs(trajectory_kicks(q, 1.0) - scaled_first_order(q, 1.0)))
          for q in (0.004, 0.002)]
error_ratio = errors[0] / errors[1]
assert abs(error_ratio - 4) < 0.2

# Test: second-order phase averages from full trajectories
worst_mean = 0.0
for th in (0.5, 1.0, 2.0):
    q = 0.003
    w = trajectory_kicks(q, th)
    mean_v = -np.pi / 2 * q**2 * (1 - 2 * th**2) * np.exp(-th**2)
    mean_W = np.pi * q**2 * th**2 * np.exp(-th**2)
    worst_mean = max(worst_mean, abs(np.mean(w) / mean_v - 1),
                     abs(np.mean(w + w**2 / 2) / mean_W - 1))
assert worst_mean < 2e-3


# Test: at equal eps the first-order amplitude is far less accurate at large theta
def fundamental_error(q, th):
    w = trajectory_kicks(q, th)
    amplitude = -2 * np.mean(w * np.cos(phases))
    return amplitude / (np.sqrt(2 * np.pi) * q * np.exp(-th**2 / 2)) - 1


error_fast = fundamental_error(0.01, 1.0)
error_slow = fundamental_error(0.01, 6.0)
assert abs(error_slow) > 20 * abs(error_fast)

# Worked example
amp = abs(kick_formula(v, E0, d, omega, 0.0))
amp_quad = abs(kick_quadrature(v, E0, d, omega, 0.0))
frozen = abs(kick_quadrature(v, E0, d, 0.0, 0.0))
w = trajectory_kicks(eps, theta)
nonlinear = np.max(np.abs(w * v - kick_formula(v, E0, d, omega, phases))) / amp
gain_formula = np.pi * (e * E0 * d * theta)**2 * np.exp(-theta**2) / (m * v**2) / e
gain_trajectory = np.mean(w + w**2 / 2) * m * v**2 / e
gain_incomplete = 0.5 * m * amp**2 / 2 / e
# finite-field corrections to the mean gain are of relative order eps^2
assert abs(gain_trajectory / gain_formula - 1) < 0.1

# Neglected effects
pressure = pressure_mTorr * 1e-3 * const.torr
density = pressure / (const.k * gas_T)
free_path = 1 / (density * cross_section)
scattered = 1 - np.exp(-4 * d / free_path)
drop = electron_T / 2
v_slow = speed_of(energy - drop)
static_change = abs(kick_formula(v_slow, E0, d, omega, 0.0)) / amp - 1
gamma_minus_1 = 1 / np.sqrt(1 - (v / c)**2) - 1

print(f"electron energy: {energy:.1f} eV")
print(f"field width d (standard deviation): {d*1e3:.1f} mm")
print(f"field amplitude E0: {E0/100:.1f} V/cm")
print(f"drive frequency: {freq/1e6:.2f} MHz")
print(f"angular frequency: {omega:.4e} rad/s")
print(f"electron speed: {v/1e3:.1f} km/s")
print(f"transit time d/v: {d/v*1e9:.3f} ns")
print(f"e E0 d: {E0*d:.3f} eV")
print(f"field parameter eps: {eps:.4f}")
print(f"transit parameter theta: {theta:.4f}")
print(f"suppression factor, formula: {np.exp(-theta**2/2):.4f}")
print(f"suppression factor, quadrature: {amp_quad/frozen:.4f}")
print(f"frozen-field velocity kick: {frozen/1e3:.2f} km/s")
print(f"velocity kick amplitude, formula: {amp/1e3:.2f} km/s")
print(f"velocity kick amplitude, quadrature: {amp_quad/1e3:.2f} km/s")
print(f"first-order energy kick amplitude: {m*v*amp/e:.3f} eV")
print(f"rms velocity kick over phase: {amp/np.sqrt(2)/1e3:.2f} km/s")
print(f"mean energy gain, formula: {gain_formula*1e3:.2f} meV")
print(f"mean energy gain, trajectories: {gain_trajectory*1e3:.2f} meV")
print(f"incomplete estimate m<dv1^2>/2: {gain_incomplete*1e3:.2f} meV")
print(f"energy of largest velocity kick: {best_energy:.2f} eV")
for W in (3.0, 10.0, 30.0):
    u = speed_of(W)
    k = abs(kick_quadrature(u, E0, d, omega, 0.0))
    k0 = abs(kick_quadrature(u, E0, d, 0.0, 0.0))
    print(f"60 MHz, {W:.0f} eV: factor {k/k0:.4f}, kick {k/1e3:.2f} km/s, "
          f"energy kick {m*u*k/e:.3f} eV")
for f in (13.56e6, 27.12e6, 60e6):
    k = abs(kick_quadrature(v, E0, d, 2 * np.pi * f, 0.0))
    print(f"10 eV, {f/1e6:.2f} MHz: factor {k/frozen:.4f}")
print(f"argon pressure: {pressure_mTorr:.1f} mTorr, temperature: {gas_T:.0f} K")
print(f"rough cross section: {cross_section*1e20:.0f} x 1e-16 cm2")
print(f"mean free path: {free_path*1e3:.1f} mm")
print(f"fraction scattered within 4d: {100*scattered:.1f} %")
print(f"rough electron temperature: {electron_T:.1f} eV")
print(f"static potential drop: {drop:.2f} V")
print(f"kick change if slowed by that drop before reaching the field: {100*static_change:.1f} %")
print(f"largest nonlinear error at the sampled phases / kick amplitude: {100*nonlinear:.2f} %")
print(f"relativistic gamma - 1: {gamma_minus_1:.2e}")
print(f"largest quadrature error / frozen kick: {worst_quad:.1e}")
print(f"error ratio on halving the field (theta=1, sampled phases): {error_ratio:.3f}")
print(f"largest relative error of second-order means: {worst_mean:.1e}")
print(f"amplitude error, eps=0.01, theta=1: {100*error_fast:.4f} %")
print(f"amplitude error, eps=0.01, theta=6: {100*error_slow:.2f} %")
print("verified")
```

Running it gives:

```
electron energy: 10.0 eV
field width d (standard deviation): 3.0 mm
field amplitude E0: 2.0 V/cm
drive frequency: 60.00 MHz
angular frequency: 3.7699e+08 rad/s
electron speed: 1875.5 km/s
transit time d/v: 1.600 ns
e E0 d: 0.600 eV
field parameter eps: 0.0300
transit parameter theta: 0.6030
suppression factor, formula: 0.8338
suppression factor, quadrature: 0.8338
frozen-field velocity kick: 141.04 km/s
velocity kick amplitude, formula: 117.59 km/s
velocity kick amplitude, quadrature: 117.59 km/s
first-order energy kick amplitude: 1.254 eV
rms velocity kick over phase: 83.15 km/s
mean energy gain, formula: 14.29 meV
mean energy gain, trajectories: 14.33 meV
incomplete estimate m<dv1^2>/2: 19.65 meV
energy of largest velocity kick: 3.64 eV
60 MHz, 3 eV: factor 0.5455, kick 140.47 km/s, energy kick 0.820 eV
60 MHz, 10 eV: factor 0.8338, kick 117.59 km/s, energy kick 1.254 eV
60 MHz, 30 eV: factor 0.9412, kick 76.64 km/s, energy kick 1.416 eV
10 eV, 13.56 MHz: factor 0.9908
10 eV, 27.12 MHz: factor 0.9635
10 eV, 60.00 MHz: factor 0.8338
argon pressure: 3.0 mTorr, temperature: 300 K
rough cross section: 20 x 1e-16 cm2
mean free path: 51.8 mm
fraction scattered within 4d: 20.7 %
rough electron temperature: 3.0 eV
static potential drop: 1.50 V
kick change if slowed by that drop before reaching the field: 5.0 %
largest nonlinear error at the sampled phases / kick amplitude: 2.37 %
relativistic gamma - 1: 1.96e-05
largest quadrature error / frozen kick: 5.5e-15
error ratio on halving the field (theta=1, sampled phases): 4.007
largest relative error of second-order means: 3.3e-05
amplitude error, eps=0.01, theta=1: -0.0125 %
amplitude error, eps=0.01, theta=6: -8.73 %
verified
```
